**Static screening with unit weights in a plasmon-pole electron-hole model**

The program tests that an electron and a hole coupled to plasmons of energy \(\omega_p\) are bound as by the static screened attraction \(W\), without the quasiparticle factors \(Z_eZ_h\), up to an error \(C/\omega_p^2\). Here \(\lambda_q=g_q^2/\omega_p\), with \(g_q\) the plasmon coupling, is held fixed, so that the static screening does not change with \(\omega_p\). Many-plasmon diagonalization on a ring supplies the free-particle energies, the \(Z\) factors, the pair energy and the contact intensity. The program asserts that the first-order self-energy, ladder and in-flight terms computed from resolvents agree with real-space averages and add to zero within tolerance. It also asserts that the coefficient \(C\) from the scan agrees with its formula within 2%, and that the error with \(Z_eZ_h\) nearly halves when \(\omega_p\) doubles from 120 to 240 eV. At \(\omega_p=15\) eV the output shows a binding energy of 1.374 eV, against 1.368 eV with unit weights and 0.855 eV with \(Z_eZ_hW\). The contact intensity there is 1.008 times its static value, although \(Z_eZ_h=0.679\).

## Numerical check

```python
"""Static screening with unit weights in a plasmon-pole electron-hole model.

Result under test: an electron and a hole with instantaneous attraction -v(r),
both coupled to plasmons of energy omega, are bound as by the static screened
attraction W(r) = -v(r) + 2 sum_q lam_q cos(q r) with NO quasiparticle factors
Z_e Z_h.  The error is C/omega^2; inserting Z_e Z_h gives an error ~ 1/omega.
Symbols: lam_q = g_q^2/omega (held fixed), g_q plasmon coupling, q = m*2pi/L on
a ring of length L, j = electron momentum in units of 2pi/L, phi = static pair
state, rho_q = exp(i q r_e) - exp(i q r_h).  Energies are in eV.
The q=0 plasmon does not see the neutral pair; for a free particle it is a
displaced oscillator: energy -lam_0, weight exp(-lam_0/omega).
"""
from functools import lru_cache
from itertools import combinations_with_replacement
from math import comb
import numpy as np
import scipy.sparse as sp
from scipy.linalg import eigh
from scipy.sparse.linalg import eigsh
from scipy import constants as sc

ring = 30.0            # angstrom
depth_bare = 8.0       # eV
eps = 4.0
mass_e, mass_h = 0.8, 1.2
omega_ref = 15.0       # eV
hartree = sc.physical_constants["Hartree energy in eV"][0]
kin = (sc.hbar * 2 * np.pi / (ring * sc.angstrom))**2 / (2 * sc.m_e) / sc.e
inv_mu = 1 / mass_e + 1 / mass_h

all_m = range(-3, 4)
modes = [m for m in all_m if m != 0]
v = {m: depth_bare * comb(6, 3 + m) / 64 for m in all_m}
lam = {m: 0.5 * (1 - 1 / eps) * v[m] for m in all_m}
lam_sum = sum(lam.values())

J = 14
j = np.arange(-J, J + 1)
nj = len(j)


def shift(m):
    """Matrix raising the electron momentum by m."""
    return np.eye(nj, k=-m)


W_mat = -sum((v[m] - 2 * lam[m]) * shift(m) for m in all_m)
V_mat = -sum(v[m] * shift(m) for m in all_m)


def static_state(potential):
    e, c = eigh(np.diag(kin * inv_mu * j**2) + potential)
    vec = c[:, 0] * np.sign(c[:, 0].sum())
    return e[0], vec


@lru_cache(maxsize=None)
def boson_space(nmax):
    """Plasmon configurations with at most nmax quanta, and annihilators."""
    configs = []
    for n in range(nmax + 1):
        for pick in combinations_with_replacement(range(len(modes)), n):
            configs.append(tuple(pick.count(i) for i in range(len(modes))))
    index = {c: i for i, c in enumerate(configs)}
    ann = []
    for i in range(len(modes)):
        rows, cols, vals = [], [], []
        for c, col in index.items():
            if c[i] > 0:
                lower = c[:i] + (c[i] - 1,) + c[i + 1:]
                rows.append(index[lower])
                cols.append(col)
                vals.append(np.sqrt(c[i]))
        ann.append(sp.csr_matrix((vals, (rows, cols)),
                                 shape=(len(configs), len(configs))))
    occ = np.array(configs)
    return occ.sum(axis=1), occ @ np.array(modes), ann


def free_particle(omega, nmax, mass):
    """Ground energy and weight Z of one dressed particle at rest."""
    number, mom, ann = boson_space(nmax)
    h = np.diag(omega * number + kin * mom**2 / mass)
    for m, b in zip(modes, ann):
        bd = b.toarray()
        h += np.sqrt(lam[m] * omega) * (bd + bd.T)
    e, c = eigh(h, subset_by_index=[0, 0])
    return e[0] - lam[0], c[0, 0]**2 * np.exp(-lam[0] / omega)


E_static, phi = static_state(W_mat)


def dressed_pair(omega, nmax):
    """Ground energy and no-plasmon component of the pair, total momentum 0."""
    number, mom, ann = boson_space(nmax)
    diag = (omega * number[:, None] + kin * j[None, :]**2 / mass_e
            + kin * (j[None, :] + mom[:, None])**2 / mass_h)
    h = sp.diags(diag.ravel()) + sp.kron(sp.identity(len(number)), V_mat)
    for m, b in zip(modes, ann):
        x = np.sqrt(lam[m] * omega) * sp.kron(
            b, sp.csr_matrix(shift(m) - np.eye(nj)))
        h = h + x + x.T
    start = np.zeros(len(number) * nj)
    start[:nj] = phi
    e, c = eigsh(h.tocsr(), k=1, which="SA", v0=start, ncv=40, tol=1e-10,
                 maxiter=5000)
    return e[0], c[:nj, 0]


# real-space grid on the ring for independent averages
theta = 2 * np.pi * (np.arange(600) - 300) / 600
waves = np.exp(1j * np.outer(theta, j))


def density(vec):
    d = np.abs(waves @ vec)**2
    return d / d.sum()


dens = density(phi)
W_grid = -(depth_bare / eps) * np.cos(theta / 2)**6
rms = np.sqrt(np.sum(dens * (theta * ring / (2 * np.pi))**2))
kinetic = kin * inv_mu * np.sum(j**2 * phi**2)
assert abs(kinetic + np.sum(dens * W_grid) - E_static) < 1e-8

# fixed charges: displaced oscillators give the static screening energy
number, mom, ann = boson_space(5)
angle = np.pi / 2
h_fix = np.diag(omega_ref * number).astype(complex)
for m, b in zip(modes, ann):
    x = np.sqrt(lam[m] * omega_ref) * (np.exp(1j * m * angle) - 1) * b.toarray()
    h_fix += x + x.conj().T
e_fix, c_fix = eigh(h_fix, subset_by_index=[0, 0])
polar = 2 * sum(lam[m] * (1 - np.cos(m * angle)) for m in all_m)
assert abs(e_fix[0] + polar) < 1e-3
assert abs(abs(c_fix[0, 0])**2 - np.exp(-polar / omega_ref)) < 1e-4


# first order in lam: coefficients of 1/omega, from resolvents
def retardation_terms(omega, pot, e0, vec):
    z_term = ladder = flight = 0.0
    for m in all_m:
        g2 = lam[m] * omega
        t_m = kin * (j**2 / mass_e + (j + m)**2 / mass_h)
        by_e, by_h = shift(-m) @ vec, vec
        r0 = 1 / (omega + t_m - e0)
        full = np.diag(omega + t_m - e0) + pot
        src = by_e - by_h
        z_term += (-g2 * np.sum(r0 * (by_e**2 + by_h**2)) + 2 * lam[m]
                   - lam[m] / omega * kin * m**2 * inv_mu)
        ladder += 2 * g2 * np.sum(by_e * r0 * by_h) - 2 * lam[m] * by_e @ by_h
        flight += -g2 * (src @ np.linalg.solve(full, src) - np.sum(r0 * src**2))
    return omega * np.array([z_term, ladder, flight])


terms = {}
for scale in (1.0, 5.0):
    e0, vec = static_state(scale * W_mat)
    numeric = (2 * retardation_terms(8000., scale * W_mat, e0, vec)
               - retardation_terms(4000., scale * W_mat, e0, vec))
    d = density(vec)
    u = scale * W_grid
    cosines = sum(lam[m] * np.cos(m * theta) for m in all_m)
    formula = np.array([-2 * lam_sum * np.sum(d * u),
                        2 * np.sum(d * u * cosines),
                        2 * np.sum(d * u * (lam_sum - cosines))])
    assert np.allclose(numeric, formula, atol=2e-3 * abs(formula[0]))
    assert abs(numeric.sum()) < 2e-3 * abs(numeric[0])
    terms[scale] = numeric
share = {s: -t[1] / t[0] for s, t in terms.items()}
assert share[5.0] > share[1.0]

# coefficient C of the leading error: commutators against reduced formula
C_comm = C_formula = 0.0
t_0 = kin * inv_mu * j**2
inv_sq = 1 / mass_e**2 + 1 / mass_h**2
for m in modes:
    t_m = kin * (j**2 / mass_e + (j + m)**2 / mass_h)
    rho = shift(-m) - np.eye(nj)
    comm = t_m * (rho @ phi) - rho @ (t_0 * phi)
    C_comm += lam[m] * (comm @ comm - kin**2 * m**4 * inv_sq)
    weyl = np.sum((j - m / 2)**2 * phi * (shift(m) @ phi))
    C_formula += lam[m] * 4 * kin**2 * m**2 * (
        np.sum(j**2 * phi**2) * inv_sq + 2 * weyl / (mass_e * mass_h))
assert abs(C_comm - C_formula) < 1e-7

# many-plasmon diagonalization at fixed static screening
scan = {}
for omega, nmax in ((3.75, 6), (7.5, 5), (15., 5), (30., 5),
                    (60., 4), (120., 4), (240., 4)):
    e_e, z_e = free_particle(omega, nmax, mass_e)
    e_h, z_h = free_particle(omega, nmax, mass_h)
    e_pair, psi0 = dressed_pair(omega, nmax)
    pred = np.sum(dens * np.exp(-2 * sum(
        lam[m] * (1 - np.cos(m * theta)) for m in all_m) / omega))
    scan[omega] = dict(ze=z_e, zh=z_h, ee=e_e, eh=e_h, ep=e_pair,
                       bind=e_e + e_h - e_pair,
                       weighted=-static_state(z_e * z_h * W_mat)[0],
                       contact=psi0.sum()**2 / phi.sum()**2,
                       vac=psi0 @ psi0, vac_pred=pred)
static = -E_static
ref = scan[omega_ref]

# plasmon-number convergence at the reference plasmon energy
bind4 = (free_particle(omega_ref, 4, mass_e)[0]
         + free_particle(omega_ref, 4, mass_h)[0]
         - dressed_pair(omega_ref, 4)[0])
assert abs(bind4 - ref["bind"]) < 1e-3

# Z from second-order exponent with recoil
z_formula = {}
for key, mass in (("ze", mass_e), ("zh", mass_h)):
    z_formula[key] = np.exp(-sum(
        lam[m] * omega_ref / (omega_ref + kin * m**2 / mass)**2 for m in all_m))
    assert abs(ref[key] - z_formula[key]) < 5e-3

# error laws
err = {w: s["bind"] - static for w, s in scan.items()}
err_z = {w: s["weighted"] - s["bind"] for w, s in scan.items()}
C_num = 2 * 240.**2 * err[240.] - 120.**2 * err[120.]
assert abs(C_num / C_formula - 1) < 0.02
assert 1.9 < err_z[120.] / err_z[240.] < 2.1
assert abs(err[omega_ref]) < 0.1 * abs(err_z[omega_ref])
assert abs(err[3.75]) > abs(err[omega_ref])
contact_ratio = (scan[120.]["contact"] - 1) / (scan[240.]["contact"] - 1)
assert 3.4 < contact_ratio < 4.6
far = scan[240.]
assert abs(far["vac"] - far["vac_pred"]) < 0.05 * (1 - far["vac"])

print(f"ring length L = {ring:.1f} angstrom")
print(f"bare attraction depth = {depth_bare:.2f} eV")
print(f"static dielectric constant = {eps:.1f}")
print(f"screened attraction depth = {depth_bare / eps:.2f} eV")
print(f"masses m_e, m_h = {mass_e}, {mass_h} electron masses")
print(f"reference plasmon energy = {omega_ref:.2f} eV")
print(f"(2pi/L)^2/2 for unit mass = {kin:.4f} eV")
print(f"largest recoil (m=3, electron) = {9 * kin / mass_e:.3f} eV")
print(f"sum of lam_q = {lam_sum:.4f} eV")
for m in range(4):
    print(f"m={m}: v = {v[m]:.4f} eV, lam = {lam[m]:.4f} eV")
print("-- static problem, unit weights")
print(f"binding = {static:.4f} eV = {static / hartree:.5f} hartree")
print(f"kinetic energy = {kinetic:.4f} eV")
print(f"mean screened attraction = {np.sum(dens * W_grid):.4f} eV")
print(f"rms electron-hole distance = {rms:.3f} angstrom")
print("-- many-plasmon result at the reference plasmon energy")
print(f"free electron energy = {ref['ee']:.4f} eV")
print(f"free hole energy = {ref['eh']:.4f} eV")
print(f"pair energy = {ref['ep']:.4f} eV")
print(f"binding = {ref['bind']:.4f} eV = {ref['bind'] / hartree:.5f} hartree")
print(f"change of binding, 4 to 5 plasmons = {ref['bind'] - bind4:.1e} eV")
print(f"Z_e = {ref['ze']:.4f} (exponent formula {z_formula['ze']:.4f})")
print(f"Z_h = {ref['zh']:.4f} (exponent formula {z_formula['zh']:.4f})")
print(f"exp(-sum lam/omega) = {np.exp(-lam_sum / omega_ref):.4f}")
print(f"static binding with Z_e Z_h W = {ref['weighted']:.4f} eV")
print(f"error of unit weights = {-err[omega_ref]:.4f} eV")
print(f"error with Z_e Z_h = {err_z[omega_ref]:.4f} eV")
print(f"no-plasmon weight of pair = {ref['vac']:.4f}"
      f" (formula {ref['vac_pred']:.4f})")
print("-- first-order retardation terms / omega at 15 eV")
for s, t in terms.items():
    a, b, c = t / omega_ref
    print(f"U={s:.0f}W: Z {a:.4f}, ladder {b:.4f}, in flight {c:.4f} eV")
    print(f"U={s:.0f}W: share of Z term cancelled by ladder = {share[s]:.3f}")
print("-- leading error coefficient C")
print(f"C formula = {C_formula:.4f} eV^3, from scan = {C_num:.4f} eV^3")
print(f"C/omega^2 at 15 eV = {C_formula / omega_ref**2:.5f} eV")
print("-- scan: omega (eV), Z_eZ_h, binding (eV), binding with")
print("   Z_eZ_h W (eV), binding minus static (eV), contact ratio")
for w, s in scan.items():
    print(f"{w:7.2f} {s['ze'] * s['zh']:.4f} {s['bind']:.5f}"
          f" {s['weighted']:.5f} {err[w]:.6f} {s['contact']:.6f}")
print(f"Z-weighted error ratio 120/240 eV = {err_z[120.] / err_z[240.]:.3f}")
print(f"unit-weight error ratio 120/240 eV = {err[120.] / err[240.]:.3f}")
print(f"contact deviation ratio 120/240 eV = {contact_ratio:.3f}")
print("OK")
```

Printed output:

```
ring length L = 30.0 angstrom
bare attraction depth = 8.00 eV
static dielectric constant = 4.0
screened attraction depth = 2.00 eV
masses m_e, m_h = 0.8, 1.2 electron masses
reference plasmon energy = 15.00 eV
(2pi/L)^2/2 for unit mass = 0.1671 eV
largest recoil (m=3, electron) = 1.880 eV
sum of lam_q = 3.0000 eV
m=0: v = 2.5000 eV, lam = 0.9375 eV
m=1: v = 1.8750 eV, lam = 0.7031 eV
m=2: v = 0.7500 eV, lam = 0.2812 eV
m=3: v = 0.1250 eV, lam = 0.0469 eV
-- static problem, unit weights
binding = 1.3683 eV = 0.05028 hartree
kinetic energy = 0.2684 eV
mean screened attraction = -1.6366 eV
rms electron-hole distance = 2.751 angstrom
-- many-plasmon result at the reference plasmon energy
free electron energy = -2.9408 eV
free hole energy = -2.9598 eV
pair energy = -7.2743 eV
binding = 1.3737 eV = 0.05048 hartree
change of binding, 4 to 5 plasmons = 1.5e-05 eV
Z_e = 0.8250 (exponent formula 0.8251)
Z_h = 0.8230 (exponent formula 0.8231)
exp(-sum lam/omega) = 0.8187
static binding with Z_e Z_h W = 0.8545 eV
error of unit weights = -0.0055 eV
error with Z_e Z_h = -0.5192 eV
no-plasmon weight of pair = 0.9443 (formula 0.9331)
-- first-order retardation terms / omega at 15 eV
U=1W: Z 0.6547, ladder -0.5710, in flight -0.0837 eV
U=1W: share of Z term cancelled by ladder = 0.872
U=5W: Z 3.6764, ladder -3.4232, in flight -0.2532 eV
U=5W: share of Z term cancelled by ladder = 0.931
-- leading error coefficient C
C formula = 1.4168 eV^3, from scan = 1.4167 eV^3
C/omega^2 at 15 eV = 0.00630 eV
-- scan: omega (eV), Z_eZ_h, binding (eV), binding with
   Z_eZ_h W (eV), binding minus static (eV), contact ratio
   3.75 0.2387 1.42822 0.22465 0.059968 1.070737
   7.50 0.4715 1.38735 0.54052 0.019095 1.025659
  15.00 0.6791 1.37371 0.85455 0.005456 1.007917
  30.00 0.8215 1.36971 1.07934 0.001464 1.002224
  60.00 0.9056 1.36863 1.21464 0.000379 1.000593
 120.00 0.9514 1.36835 1.28899 0.000097 1.000153
 240.00 0.9754 1.36828 1.32799 0.000024 1.000039
Z-weighted error ratio 120/240 eV = 1.970
unit-weight error ratio 120/240 eV = 3.963
contact deviation ratio 120/240 eV = 3.936
OK
```
